# McIntyre's excess noise factor for electron-initiated avalanche multiplication: a program that tests the result

```python
# Result under test: for electron injection into an avalanche region,
#   F = <N^2>/<N>^2 = k*M + (1-k)*(2 - 1/M),  M = <N>,
# N = total pairs per primary (the injected carrier counted as one),
# alpha, beta = ionizations per unit path by electrons and holes,
# k = beta/alpha (constant), ionization independent of carrier history.
# Electrons move towards +x, holes towards -x, 0 < x < width.
# Lengths are in nm and ionization coefficients in 1/nm.
import numpy as np
from scipy import constants as const
from scipy.linalg import lu_factor, lu_solve
from scipy.optimize import brentq


def gain_formula(a, k):
    """Mean gain; a is the integral of alpha over the region."""
    if k == 1:
        return 1 / (1 - a)
    return (1 - k) / (np.exp(-(1 - k) * a) - k)


def noise_formula(M, k):
    return k * M + (1 - k) * (2 - 1 / M)


def simulate(n, k, rate, rate_max, width, rng):
    """Follow every carrier of n avalanches; return the pair counts."""
    counts = np.ones(n)
    owner = np.arange(n)
    pos = np.zeros(n)
    sign = np.ones(n)
    while owner.size:
        bound = np.where(sign > 0, rate_max, k * rate_max)
        pos = pos + sign * rng.exponential(size=owner.size) / bound
        inside = (pos > 0) & (pos < width)
        owner, pos, sign = owner[inside], pos[inside], sign[inside]
        # Rejection of trial events reproduces the varying rate.
        hit = rng.random(owner.size) * rate_max < rate(pos)
        born, place = owner[hit], pos[hit]
        counts += np.bincount(born, minlength=n)
        owner = np.concatenate([owner, born, born])
        pos = np.concatenate([pos, place, place])
        sign = np.concatenate([sign, np.ones(born.size),
                               -np.ones(born.size)])
    return counts


def first_event(alpha, beta, width, n, dead=0.0):
    """Gain and F from recursion on each carrier's first ionization.
    alpha, beta are inverse mean free paths to ionization in a long
    region; no carrier can ionize within 'dead' of its last start."""
    dx = width / n
    m = int(round(dead / dx))
    assert abs(m * dx - dead) < 1e-8
    i = np.arange(n + 1)
    gap = i[None, :] - i[:, None]

    def kernel(mean_rate):
        if mean_rate == 0:
            return np.zeros((n + 1, n + 1))
        r = 1 / (1 / mean_rate - dead)
        w = np.where(gap >= m,
                     r * np.exp(-r * np.maximum(gap - m, 0) * dx) * dx, 0)
        w[gap == m] *= 0.5
        w[:, n] *= 0.5
        w[n - m, n] = 0.0   # integration interval of zero length
        return w

    E = kernel(alpha)
    H = kernel(beta)[::-1, ::-1]
    lu = lu_factor(np.eye(2 * n + 2) - np.block([[2 * E, E], [H, 2 * H]]))
    one = np.ones(n + 1)
    mean = lu_solve(lu, np.concatenate([E @ one, H @ one]))
    e, h = mean[:n + 1], mean[n + 1:]
    src_e = (1 + 2 * e + h)**2 - 2 * e**2 - h**2
    src_h = (1 + 2 * h + e)**2 - 2 * h**2 - e**2
    second = lu_solve(lu, np.concatenate([E @ src_e, H @ src_h]))
    M = 1 + e[0]
    return M, (1 + 2 * e[0] + second[0]) / M**2


def offspring_matrix(al, be, dx):
    """Mean direct offspring of a pair, on cell midpoints."""
    n = al.size
    K = np.triu(np.tile(al * dx, (n, 1)), 1)
    K += np.tril(np.tile(be * dx, (n, 1)), -1)
    return K + np.diag((al + be) * dx / 2)


def local_moments(al, be, dx):
    """Solve the integral equations for arbitrary alpha(x), beta(x)."""
    K = offspring_matrix(al, be, dx)
    A = np.eye(al.size) - K
    mean = np.linalg.solve(A, np.ones(al.size))
    var = np.linalg.solve(A, K @ mean**2)
    second = var + mean**2
    M = 1 + np.sum(al * mean) * dx
    F = 1 + np.sum(al * second) * dx / M**2
    return M, F, mean, second


# Example: rough regime of a silicon avalanche photodiode
width = 1400.0           # nm
field = 0.30             # MV/cm
alpha_cm = 1.2e4         # 1/cm
k = 0.15
primary_current = 1e-9   # A
alpha = alpha_cm * 1e-7  # 1/nm
a = alpha * width
M = gain_formula(a, k)
F = noise_formula(M, k)
M_W = 1 + k * (M - 1)
q = const.e

# Test: first-event recursion for several ionization ratios
worst = 0.0
for kk, aa in [(0.0, 1.68), (k, a), (1.0, 0.7), (3.0, 0.4)]:
    m_num, f_num = first_event(aa, kk * aa, 1.0, 400)
    m_ref = gain_formula(aa, kk)
    f_ref = noise_formula(m_ref, kk)
    worst = max(worst, abs(m_num / m_ref - 1), abs(f_num / f_ref - 1))
assert worst < 2e-4   # trapezoid error, amplified by the gain

# Test: Monte Carlo with alpha rising linearly from 0 to 2*alpha
rng = np.random.default_rng(2718)
n_mc = 300000
counts = simulate(n_mc, k, lambda x: 2 * alpha * x / width,
                  2 * alpha, width, rng)
M_mc = counts.mean()
S_mc = np.mean(counts**2)
F_mc = S_mc / M_mc**2
M_err = counts.std() / np.sqrt(n_mc)
influence = counts**2 / M_mc**2 - 2 * S_mc * counts / M_mc**3
F_err = influence.std() / np.sqrt(n_mc)
assert F_err < 0.02 * F
assert abs(M_mc - M) < 4 * M_err and abs(F_mc - F) < 4 * F_err

# Test: Poisson primaries give count variance/mean = M*F
per_window = rng.poisson(5.0, size=n_mc // 5 - 2000)
edges = np.concatenate([[0], np.cumsum(per_window)])
assert edges[-1] <= n_mc
running = np.concatenate([[0.0], np.cumsum(counts)])
window_sum = np.diff(running[edges])
fano = window_sum.var() / window_sum.mean()
assert abs(fano / (M * F) - 1) < 0.05   # sampling error about 1 percent

# Test: profiles of the first and second moments, varying alpha
n_loc = 600
dx = width / n_loc
x = (np.arange(n_loc) + 0.5) * dx
al = 2 * alpha * x / width
m0, f0, mean_x, second_x = local_moments(al, k * al, dx)
mean_ref = M * np.exp(-(1 - k) * alpha * x**2 / width)
C = M * M_W - M - M_W
second_ref = 2 * mean_ref**2 + C * mean_ref
profile_error = max(np.max(np.abs(mean_x / mean_ref - 1)),
                    np.max(np.abs(second_x / second_ref - 1)))
assert profile_error < 2e-3   # midpoint discretization error

# Test: breakdown is where the offspring operator has eigenvalue one
a_break = np.log(1 / k) / (1 - k)
flat = np.full(300, a_break)
radius = np.max(np.abs(np.linalg.eigvals(
    offspring_matrix(flat, k * flat, 1 / 300))))
assert abs(radius - 1) < 1e-3

# Test: the formula needs constant k. Electrons ionize only in the
# left half, holes only in the right half; the integral ratio is k.
left = x < width / 2
M_split, F_split, _, _ = local_moments(
    np.where(left, 2 * alpha, 0), np.where(left, 0, 2 * k * alpha), dx)
assert abs(F_split - (2 - 1 / M_split)) < 2e-3
assert abs(F_split - noise_formula(M_split, k)) > 0.3

# Neglected effect: dead space, compared at the same gain and k
dead_rows = []
for threshold in (2.1, 4.2):                 # eV, rough
    dead = threshold / (field * 0.1)         # 1 MV/cm = 0.1 V/nm
    alpha_d = brentq(lambda s: 1 / first_event(
        s, k * s, width, 280, dead)[0] - 1 / M,
        0.9 * alpha, 1.6 * alpha, xtol=1e-12)
    M_d, F_d = first_event(alpha_d, k * alpha_d, width, 280, dead)
    M_fine, F_fine = first_event(alpha_d, k * alpha_d, width, 560, dead)
    assert abs(M_d / M - 1) < 1e-5
    assert abs(F_fine - F_d) < 0.01 and F_d < F
    dead_rows.append((threshold, dead, alpha_d * 1e7, F_d,
                      F_fine - F_d, M_fine - M_d))

# Neglected effect: field rising by 20 percent of its mean value
b_e, b_h = 1.2, 2.0                          # MV/cm, rough
E_x = field * (0.9 + 0.2 * x / width)
al_r = alpha * np.exp(-b_e * (1 / E_x - 1 / field))
be_r = k * alpha * np.exp(-b_h * (1 / E_x - 1 / field))
M_r, F_r, _, _ = local_moments(al_r, be_r, dx)
k_r = be_r / al_r

# Neglected effect: some primaries are holes entering at x = width
S_0 = F * M**2
S_W = 2 * M_W**2 + C * M_W
F_hole = S_W / M_W**2
assert abs(F_hole - noise_formula(M_W, 1 / k)) < 1e-10
part = 0.10
M_mix = (1 - part) * M + part * M_W
F_mix = ((1 - part) * S_0 + part * S_W) / M_mix**2

# Neglected effects: coefficient drift, tunnelling, space charge, delay
M_drop = gain_formula(0.95 * a, k)
F_drop = noise_formula(M_drop, k)
gap_J, mass = 1.12 * q, 0.2 * const.m_e      # rough values
tunnel_exp = (4 * np.sqrt(2 * mass) * gap_J**1.5
              / (3 * q * const.hbar * field * 1e8))
speed = 1e5                                  # m/s, rough
radius_m = 1e-4                              # m
J = M * primary_current / (np.pi * radius_m**2)
charge_field = J * width * 1e-9 / (speed * 11.7 * const.epsilon_0)
transit = width * 1e-9 / speed
noise_density = np.sqrt(2 * q * primary_current * M**2 * F)

print(f"Width {width:.0f} nm, field {field:.2f} MV/cm, "
      f"voltage {field * 0.1 * width:.1f} V")
print(f"alpha {alpha_cm:.3g} 1/cm, beta {k * alpha_cm:.3g} 1/cm, k {k}")
print(f"Integral of alpha a = {a:.4f}; breakdown at {a_break:.4f}")
print(f"Breakdown width at these coefficients {a_break / alpha:.0f} nm")
print(f"exp(-(1-k)a) = {np.exp(-(1 - k) * a):.5f}")
print(f"Gain M = {M:.4f}; M_W = {M_W:.4f}; C = {C:.4f}")
print(f"Excess noise factor F = {F:.4f}")
print(f"Parts of F: kM = {k * M:.4f}, rest = {F - k * M:.4f}")
print(f"<N^2> = {S_0:.2f}; standard deviation of N = "
      f"{np.sqrt(S_0 - M**2):.3f}")
print(f"Primary current {primary_current * 1e9:.1f} nA")
print(f"Noise current density {noise_density * 1e12:.4f} pA/sqrt(Hz)")
print(f"Same gain without excess noise (F=1): "
      f"{noise_density / np.sqrt(F) * 1e12:.4f} pA/sqrt(Hz)")
for gain in (10, 100):
    print(f"F at M={gain}: k=0 {noise_formula(gain, 0):.3f}, "
          f"k=0.15 {noise_formula(gain, 0.15):.3f}, "
          f"k=1 {noise_formula(gain, 1):.3f}")
print(f"First-event recursion, largest relative error {worst:.1e}")
print(f"Monte Carlo avalanches {n_mc}, alpha linear in x")
print(f"Monte Carlo M = {M_mc:.3f} +/- {M_err:.3f} (one sigma)")
print(f"Monte Carlo F = {F_mc:.3f} +/- {F_err:.3f} (one sigma)")
print(f"Count variance/mean {fano:.2f}; predicted M*F {M * F:.2f}")
print(f"Moment profiles, largest relative error {profile_error:.1e}")
print(f"Offspring eigenvalue at breakdown {radius:.6f}")
print(f"Separated regions: M {M_split:.3f}, F {F_split:.3f}, "
      f"constant-k formula {noise_formula(M_split, k):.3f}")
for thr, dead, al_d, F_d, shift, m_shift in dead_rows:
    print(f"Threshold {thr:.1f} eV: dead space {dead:.0f} nm, "
          f"alpha for same M {al_d:.0f} 1/cm")
    print(f"  F {F_d:.4f}, change from local model "
          f"{100 * (F_d / F - 1):.1f} %")
    print(f"  grid 5 to 2.5 nm: F shift {shift:.1e}, "
          f"M shift {m_shift:.1e}")
print(f"Field ramp {0.9 * field:.2f} to {1.1 * field:.2f} MV/cm: "
      f"k from {k_r[0]:.3f} to {k_r[-1]:.3f}")
print(f"  M {M_r:.3f}, F {F_r:.3f}, formula at mid-field k "
      f"{noise_formula(M_r, k):.3f}")
print(f"Pure hole injection: M {M_W:.3f}, F {F_hole:.3f}")
print(f"{100 * part:.0f} % hole primaries: M {M_mix:.3f}, F {F_mix:.3f}")
print(f"alpha and beta 5 % lower: M {M_drop:.3f}, F {F_drop:.3f}")
print(f"Tunnelling: WKB exponent {tunnel_exp:.0f}, "
      f"factor 10^{-tunnel_exp / np.log(10):.0f}")
print(f"Average space-charge field {charge_field * 1e-2:.1e} V/cm "
      f"(diode radius {radius_m * 1e6:.0f} um)")
print(f"Transit time {transit * 1e12:.1f} ps; times M "
      f"{M * transit * 1e12:.0f} ps")
print("checks complete")
```

Output:

```
Width 1400 nm, field 0.30 MV/cm, voltage 42.0 V
alpha 1.2e+04 1/cm, beta 1.8e+03 1/cm, k 0.15
Integral of alpha a = 1.6800; breakdown at 2.2319
Breakdown width at these coefficients 1860 nm
exp(-(1-k)a) = 0.23979
Gain M = 9.4667; M_W = 2.2700; C = 9.7529
Excess noise factor F = 3.0302
Parts of F: kM = 1.4200, rest = 1.6102
<N^2> = 271.57; standard deviation of N = 13.489
Primary current 1.0 nA
Noise current density 0.2950 pA/sqrt(Hz)
Same gain without excess noise (F=1): 0.1695 pA/sqrt(Hz)
F at M=10: k=0 1.900, k=0.15 3.115, k=1 10.000
F at M=100: k=0 1.990, k=0.15 16.692, k=1 100.000
First-event recursion, largest relative error 3.0e-05
Monte Carlo avalanches 300000, alpha linear in x
Monte Carlo M = 9.481 +/- 0.025 (one sigma)
Monte Carlo F = 3.035 +/- 0.013 (one sigma)
Count variance/mean 28.84; predicted M*F 28.69
Moment profiles, largest relative error 1.4e-05
Offspring eigenvalue at breakdown 1.000003
Separated regions: M 5.366, F 1.814, constant-k formula 2.346
Threshold 2.1 eV: dead space 70 nm, alpha for same M 13467 1/cm
  F 2.6391, change from local model -12.9 %
  grid 5 to 2.5 nm: F shift -9.7e-05, M shift -4.8e-04
Threshold 4.2 eV: dead space 140 nm, alpha for same M 14986 1/cm
  F 2.3260, change from local model -23.2 %
  grid 5 to 2.5 nm: F shift -7.7e-05, M shift -5.5e-04
Field ramp 0.27 to 0.33 MV/cm: k from 0.112 to 0.191
  M 9.369, F 2.892, formula at mid-field k 3.015
Pure hole injection: M 2.270, F 6.296
10 % hole primaries: M 8.747, F 3.237
alpha and beta 5 % lower: M 7.904, F 2.778
Tunnelling: WKB exponent 121, factor 10^-52
Average space-charge field 4.1e-04 V/cm (diode radius 100 um)
Transit time 14.0 ps; times M 133 ps
checks complete
```
